# Cole-Hopf solution for a sinusoidal surface under noise-free KPZ growth: a numerical check

```python
"""Noise-free KPZ evolution of a sinusoidal surface.

Result under test: h_t = nu h_xx + (lam/2) h_x^2 with h(x,0) = A cos(kx) has
  h = (2 nu/lam) ln[ I0(R) + 2 sum_n I_n(R) exp(-n^2 tau) cos(n k x) ],
  R = lam A/(2 nu),  tau = nu k^2 t.
At late times harmonic n of h tends to (-1)^(n+1) (4 nu/(n lam)) q^n with
q = exp(-tau) I1(R)/I0(R), and the mean tends to (2 nu/lam) ln I0(R).
h: height in the frame of the flat film (nm); nu: smoothing (nm^2/min);
lam: lateral growth coefficient (nm/min); A: initial amplitude (nm).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1, iv

# Example: amorphous silicon from silane, rough typical values
rate = 3.0            # growth rate, nm/min
ell = 1.0             # chosen effective smoothing length, nm
period = 100.0        # nm
amp = 4.0             # nm
temp = 823.0          # K
pressure_torr = 0.3
lam, nu = rate, rate * ell
k = 2 * np.pi / period
R = lam * amp / (2 * nu)


def series_profile(x, tau, A, lam_):
    """Height from the Bessel series."""
    r = lam_ * A / (2 * nu)
    n = np.arange(1, 61)
    weights = 2 * iv(n, r) / iv(0, r) * np.exp(-n**2 * tau)
    ripple = weights @ np.cos(np.outer(n, k * x))
    return 2 * nu / lam_ * (np.log(iv(0, r)) + np.log1p(ripple))


def integrate_surface(A, lam_, taus, points=64, full=False):
    """Direct pseudo-spectral integration of the nonlinear equation."""
    x = np.arange(points) * period / points
    wave = 2 * np.pi * np.fft.rfftfreq(points, period / points)

    def rhs(t, h):
        hf = np.fft.rfft(h)
        slope = np.fft.irfft(1j * wave * hf, points)
        bend = np.fft.irfft(-wave**2 * hf, points)
        if full:
            return nu * bend + lam_ * (np.sqrt(1 + slope**2) - 1)
        return nu * bend + lam_ / 2 * slope**2

    times = np.array(taus) / (nu * k**2)
    sol = solve_ivp(rhs, (0, times[-1]), A * np.cos(k * x), method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return x, sol.y.T


def harmonics(h):
    """Cosine amplitudes; entry 0 is the mean."""
    c = 2 * np.fft.rfft(h).real / len(h)
    c[0] /= 2
    return c


def late_prefactor(A, lam_):
    r = lam_ * A / (2 * nu)
    return 4 * nu / lam_ * iv(1, r) / iv(0, r)


# The transform turns the nonlinear equation into the heat equation
X, T = sp.symbols("x t", real=True)
NU, LA = sp.symbols("nu lambda", positive=True)
H = sp.Function("h")(X, T)
W = sp.exp(LA * H / (2 * NU))
kpz_residual = H.diff(T) - NU * H.diff(X, 2) - LA / 2 * H.diff(X)**2
heat_residual = W.diff(T) - NU * W.diff(X, 2)
assert sp.simplify(heat_residual / W - LA / (2 * NU) * kpz_residual) == 0

# Fourier coefficients of exp(R cos) from their defining integrals
for n in range(5):
    value = quad(lambda a: np.exp(R * np.cos(a)) * np.cos(n * a), 0, np.pi)[0]
    assert abs(value / np.pi - iv(n, R)) < 1e-9

# Series against convolution with the heat kernel
for tau in (0.25, 1.0):
    spread = np.sqrt(2 * tau) / k
    for x0 in (0.0, 17.0, 50.0):
        conv = quad(lambda z: np.exp(R * np.cos(k * (x0 + spread * z))
                                     - z * z / 2) / np.sqrt(2 * np.pi),
                    -10, 10, limit=300)[0]
        got = series_profile(np.array([x0]), tau, amp, lam)[0]
        assert abs(2 * nu / lam * np.log(conv) - got) < 1e-7

# Series against direct integration, both signs of lam, larger amplitude
taus = [0.25, 0.5, 1.0, 2.0, 3.0, 4.0, 8.0]
x, direct = integrate_surface(amp, lam, taus)
pde_error = max(np.max(np.abs(h - series_profile(x, s, amp, lam)))
                for s, h in zip(taus, direct))
assert pde_error < 1e-6
xn, negative = integrate_surface(amp, -lam, [0.5])
assert np.max(np.abs(negative[0] - series_profile(xn, 0.5, amp, -lam))) < 1e-6
assert np.max(np.abs(negative[0] + np.roll(direct[1], len(x) // 2))) < 1e-6
xb, big = integrate_surface(2 * amp, lam, [2.0], points=128)
assert np.max(np.abs(big[0] - series_profile(xb, 2.0, 2 * amp, lam))) < 1e-5

# Late-time harmonics, decay exponent and mean from the direct solution
ratio10 = iv(1, R) / iv(0, R)
shift = 2 * nu / lam * np.log(iv(0, R))
c3, c4, c8 = (harmonics(direct[i]) for i in (4, 5, 6))
q4 = ratio10 * np.exp(-4.0)
for n in (1, 2, 3):
    law = (-1)**(n + 1) * 4 * nu / (n * lam) * q4**n
    assert abs(c4[n] / law - 1) < 0.01
second_exponent = np.log(c3[2] / c4[2])
assert abs(second_exponent - 2) < 0.02
fine = harmonics(series_profile(x, 4.0, amp, lam))
assert abs(fine[4] / (-nu / lam * q4**4) - 1) < 0.01
assert abs(c8[0] - shift) < 1e-5
deficit = 2 * nu / lam * (ratio10 * np.exp(-3.0))**2
assert abs((shift - c3[0]) / deficit - 1) < 0.02

# Weak and strong nonlinearity
assert abs(late_prefactor(amp, 1e-4 * lam) / amp - 1) < 1e-6
peak = [quad(lambda a: np.exp(60 * (np.cos(a) - 1)) * np.cos(m * a),
             0, np.pi, points=[0.1, 0.5])[0] for m in (0, 1)]
assert 0.98 < peak[1] / peak[0] < 1
assert abs(late_prefactor(120 * nu / lam, lam) * lam / (4 * nu)
           - peak[1] / peak[0]) < 1e-8

# Crest and valley curvature at tau = 0.5: series against direct solution
modes = np.arange(1, 31)
w_half = 2 * iv(modes, R) * np.exp(-modes**2 * 0.5)
curvature = []
for sign in (np.ones(30), (-1.0)**modes):
    w_value = iv(0, R) + np.sum(w_half * sign)
    from_series = -2 * nu / lam * np.sum(w_half * (modes * k)**2 * sign) / w_value
    from_direct = -np.sum(harmonics(direct[1])[1:31] * (modes * k)**2 * sign)
    assert abs(from_series / from_direct - 1) < 1e-4
    curvature.append(from_series)
assert curvature[0] < 0 < curvature[1] and curvature[1] > -curvature[0]

# Downhill displacement of arriving matter produces nu = rate * ell
xs = np.linspace(0, period, 4000, endpoint=False)
landing = xs + ell * amp * k * np.sin(k * xs)
density = rate / np.gradient(landing, xs)
local_rate = np.interp(xs, landing, density, period=period)
smoothing = -nu * amp * k**2 * np.cos(k * xs)
assert np.max(np.abs(local_rate - rate - smoothing)) < 0.05 * nu * amp * k**2

# Thickness at which the second harmonic has decayed to one percent of the first
# (the ratio also passes one percent early on, while it is still rising)


def harmonic_ratio(tau):
    c = harmonics(series_profile(x, tau, amp, lam))
    return abs(c[2] / c[1])


tau_one = brentq(lambda s: harmonic_ratio(s) - 0.01, 1, 6)
tau_one_law = np.log(ratio10 / 0.02)
assert abs(tau_one - tau_one_law) < 0.01

# Neglected: full square-root growth law
_, full_law = integrate_surface(amp, lam, [0.5, 1.0, 2.0], full=True)
full_error = max(np.max(np.abs(full_law[i] - direct[i + 1])) for i in range(3))
assert full_error < 0.02 * amp

# Neglected: shadowing of the valley, diffuse flux, long ridges
trial = np.linspace(0.5, period / 2, 5000)
horizon = np.arctan(np.max(amp * (1 - np.cos(k * trial)) / trial))
lost = 1 - np.cos(horizon)
g = (np.arange(1600) + 0.5) / 1600
gx, gy = np.meshgrid(g, g)
disc = gx**2 + gy**2 < 1
height = np.sqrt(np.clip(1 - gx**2 - gy**2, 0, None))
hidden = disc & (height < gx * np.tan(horizon))
assert abs(hidden.sum() / disc.sum() - lost) < 5e-4
sticking = 0.01       # very generous bound; pure silane at this rate and pressure implies about 4e-6
kpz_fraction = (amp * k)**2 / 2

# Neglected: gas scattering and surface diffusion
kT = const.k * temp
molecule = 0.4e-9     # rough collision diameter, m
free_path = kT / (np.sqrt(2) * np.pi * molecule**2 * pressure_torr * const.torr)
atom_volume = 0.02    # rough volume per silicon atom, nm^3
surface_energy = 1.0  # rough, J/m^2
barrier, d_zero = 2.0, 1e-3   # rough, eV and cm^2/s
capillary = atom_volume**(4 / 3) * surface_energy / kT * 1e-18  # nm^2
d_equal = nu / 60 / (capillary * k**2) * 1e-14                  # cm^2/s
d_rough = d_zero * np.exp(-barrier * const.e / kT)              # cm^2/s

# Neglected: deposition noise, linear theory in two lateral dimensions


def noise_variance(wave, time, volume, area):
    """Variance of a cosine amplitude averaged over an area."""
    spectrum = volume * rate * -np.expm1(-2 * nu * wave**2 * time) \
        / (2 * nu * wave**2)
    return 2 * spectrum / area


time2 = 2 / (nu * k**2)
area = 1e6            # nm^2
rng = np.random.default_rng(7)
count, trials = 200, 20000
test_volume = rate * area * time2 / count
place = rng.uniform(0, 1000, (trials, count))
age = rng.uniform(0, time2, (trials, count))
sample = 2 * test_volume / area * np.sum(
    np.cos(k * place) * np.exp(-nu * k**2 * age), axis=1)
assert abs(np.var(sample) / noise_variance(k, time2, test_volume, area) - 1) < 0.05
second_noise = np.sqrt(noise_variance(2 * k, time2, atom_volume, area))
cutoff = np.pi / atom_volume**(1 / 3)
arg = 2 * nu * time2 * cutoff**2
log_integral = 0.5 * (np.log(arg) + np.euler_gamma + exp1(arg))
check = quad(lambda s: -np.expm1(-2 * nu * time2 * np.exp(2 * s)),
             -15, np.log(cutoff), limit=300)[0]
assert abs(check - log_integral) < 1e-6
local_noise = np.sqrt(atom_volume * rate / (4 * np.pi * nu) * log_integral)

print(f"growth rate = lam: {rate:.1f} nm/min; ell: {ell:.1f} nm")
print(f"nu: {nu:.1f} nm^2/min; temperature: {temp:.0f} K")
print(f"pressure: {pressure_torr:.1f} Torr")
print(f"period: {period:.0f} nm; amplitude A: {amp:.1f} nm; k: {k:.5f} 1/nm")
print(f"R: {R:.3f}; largest initial slope A k: {amp * k:.4f}")
print(f"I0(R): {iv(0, R):.5f}; I1(R): {iv(1, R):.5f}; I1/I0: {ratio10:.5f}")
print(f"time for tau = 1: {1 / (nu * k**2):.2f} min")
print(f"film thickness for tau = 1: {rate / (nu * k**2):.1f} nm")
print(f"permanent mean shift: {shift:.4f} nm")
print(f"late fundamental prefactor: {late_prefactor(amp, lam):.4f} nm")
print(f"saturation prefactor 4 nu/lam: {4 * nu / lam:.2f} nm")
print("tau, thickness nm, time min, mean nm, h1 nm, h1 law nm, h2 nm, h2 law nm")
for tau in (0.5, 1.0, 2.0, 3.0):
    c = harmonics(series_profile(x, tau, amp, lam))
    q = ratio10 * np.exp(-tau)
    t = tau / (nu * k**2)
    print(f"{tau:.1f}, {rate * t:.1f}, {t:.1f}, {c[0]:.4f}, {c[1]:.4f}, "
          f"{4 * nu / lam * q:.4f}, {c[2]:.5f}, {-2 * nu / lam * q * q:.5f}")
print(f"|h2/h1| at tau = 2: {harmonic_ratio(2.0):.4f}; "
      f"law q/2: {ratio10 * np.exp(-2) / 2:.4f}")
print(f"tau for decay to |h2/h1| = 0.01: {tau_one:.3f}; law: {tau_one_law:.3f}")
print(f"thickness there: {tau_one * rate / (nu * k**2):.0f} nm; "
      f"time: {tau_one / (nu * k**2):.0f} min")
print(f"second-harmonic decay exponent, tau 3 to 4: {second_exponent:.4f}")
print(f"largest series minus direct solution: {pde_error:.1e} nm")
print(f"crest curvature, tau = 0.5: {curvature[0]:.5f} 1/nm")
print(f"valley curvature, tau = 0.5: {curvature[1]:.5f} 1/nm")
print("initial A nm, initial slope, late prefactor nm, h1 at tau = 2 nm, "
      "linear h1 nm")
for a in (2.0, 4.0, 8.0):
    c = harmonics(series_profile(x, 2.0, a, lam))
    print(f"{a:.1f}, {a * k:.3f}, {late_prefactor(a, lam):.4f}, {c[1]:.4f}, "
          f"{a * np.exp(-2):.4f}")
print(f"full growth law, largest change at tau 0.5, 1, 2: {full_error:.4f} nm")
print(f"next order of downhill displacement, ell A k^2: {ell * amp * k**2:.4f}")
print(f"largest initial KPZ term / growth rate: {kpz_fraction:.4f}")
print(f"valley flux loss, unit sticking: {lost:.4f}")
print(f"valley flux loss, sticking {sticking}: {sticking * lost:.1e}")
print(f"gas mean free path (diameter {molecule * 1e9:.1f} nm): "
      f"{free_path * 1e3:.2f} mm")
print(f"atom volume: {atom_volume} nm^3; surface energy: {surface_energy} J/m^2")
print(f"diffusion barrier: {barrier} eV; prefactor: {d_zero:.0e} cm^2/s")
print(f"rough surface diffusivity: {d_rough:.1e} cm^2/s")
print(f"diffusivity equalling the nu term at k: {d_equal:.1e} cm^2/s")
print(f"surface diffusion / nu term at k: {d_rough / d_equal:.1e}")
print(f"local noise roughness at tau = 2 (nu term only, atomic cutoff): {local_noise:.3f} nm rms")
print(f"noise in h2 averaged over 1 um^2, tau = 2: {second_noise:.5f} nm rms")
print("OK")
```

It prints:

```
growth rate = lam: 3.0 nm/min; ell: 1.0 nm
nu: 3.0 nm^2/min; temperature: 823 K
pressure: 0.3 Torr
period: 100 nm; amplitude A: 4.0 nm; k: 0.06283 1/nm
R: 2.000; largest initial slope A k: 0.2513
I0(R): 2.27959; I1(R): 1.59064; I1/I0: 0.69777
time for tau = 1: 84.43 min
film thickness for tau = 1: 253.3 nm
permanent mean shift: 1.6480 nm
late fundamental prefactor: 2.7911 nm
saturation prefactor 4 nu/lam: 4.00 nm
tau, thickness nm, time min, mean nm, h1 nm, h1 law nm, h2 nm, h2 law nm
0.5, 126.7, 42.2, 1.1857, 2.0296, 1.6929, -0.31139, -0.35823
1.0, 253.3, 84.4, 1.5027, 1.0976, 1.0268, -0.12680, -0.13179
2.0, 506.6, 168.9, 1.6299, 0.3811, 0.3777, -0.01775, -0.01784
3.0, 759.9, 253.3, 1.6456, 0.1391, 0.1390, -0.00241, -0.00241
|h2/h1| at tau = 2: 0.0466; law q/2: 0.0472
tau for decay to |h2/h1| = 0.01: 3.552; law: 3.552
thickness there: 900 nm; time: 300 min
second-harmonic decay exponent, tau 3 to 4: 1.9994
largest series minus direct solution: 7.7e-09 nm
crest curvature, tau = 0.5: -0.00488 1/nm
valley curvature, tau = 0.5: 0.01820 1/nm
initial A nm, initial slope, late prefactor nm, h1 at tau = 2 nm, linear h1 nm
2.0, 0.126, 1.7856, 0.2425, 0.2707
4.0, 0.251, 2.7911, 0.3811, 0.5413
8.0, 0.503, 3.4541, 0.4739, 1.0827
full growth law, largest change at tau 0.5, 1, 2: 0.0129 nm
next order of downhill displacement, ell A k^2: 0.0158
largest initial KPZ term / growth rate: 0.0316
valley flux loss, unit sticking: 0.0162
valley flux loss, sticking 0.01: 1.6e-04
gas mean free path (diameter 0.4 nm): 0.40 mm
atom volume: 0.02 nm^3; surface energy: 1.0 J/m^2
diffusion barrier: 2.0 eV; prefactor: 1e-03 cm^2/s
rough surface diffusivity: 5.7e-16 cm^2/s
diffusivity equalling the nu term at k: 2.7e-13 cm^2/s
surface diffusion / nu term at k: 2.1e-03
local noise roughness at tau = 2 (nu term only, atomic cutoff): 0.099 nm rms
noise in h2 averaged over 1 um^2, tau = 2: 0.00113 nm rms
OK
```
